# Double-barrier height at a charged grain boundary

## The model and the claim

A donor-doped SrTiO₃ film is modelled as a row of equal grains of width $w$. The boundaries are parallel planes at $x=0,\pm w,\pm 2w,\dots$, and no voltage is applied. The symbols are:

- $q>0$ is the elementary charge, so an electron has charge $-q$.
- $N$ is the density of donors per volume. Each donor is ionised and carries charge $+q$.
- $Q$ is the number of boundary traps per area. A trap is neutral when empty and has charge $-q$ when it holds an electron.
- $n\le Q$ is the number of filled traps per area.
- $\varepsilon$ is the static permittivity, equal to the relative static permittivity times the vacuum permittivity and taken as independent of field.
- $E_B$ is the conduction-band edge at a boundary minus that at the midpoint of a grain.

Electrons that fill the traps leave positive donors behind on both sides of the boundary. The two depletion layers stand back to back, and together they form the double barrier. For deep traps, in a sense made precise in Route 2, the claim is

$$
E_B=\begin{cases}\dfrac{q^2Q^2}{8\varepsilon N}, & Q\le Nw \quad\text{(all traps filled)},\\ \dfrac{q^2Nw^2}{8\varepsilon}, & Q\ge Nw\quad\text{(grains fully depleted)}.\end{cases}
$$

At fixed $Q$ and $w$, the barrier then peaks at $N=Q/w$.

**Predict first.** Adding donors raises the barrier in one regime and lowers it in the other. Which is which, and why?

*Answer.* In fully depleted grains, each added donor supplies one more electron to the traps, so the boundary charge grows. Once all traps are filled, the boundary charge is fixed. More donors then screen it over a shorter distance, and the barrier falls.

## Route 1: integrate the field

### Step 1: find the charge

Use the depletion approximation. Within a distance $d$ of the boundary there are no mobile electrons, and the charge density is $+qN$. Beyond $d$, up to the midpoint of the grain, the mobile electrons cancel the donors.

**Predict.** How is $d$ related to $n$?

*Answer.* The electrons in the traps came from the two depleted layers, so neutrality requires

$$
n=2Nd,\qquad d=\frac{n}{2N}.
$$

Each layer has at most half a grain to itself. Hence $d\le w/2$, which is the same as $n\le Nw$.

### Step 2: find the field

Let $F$ be the field component along $+x$. On the right-hand side of the boundary, for $0<x<d$, Gauss's law reads

$$
\frac{dF}{dx}=\frac{qN}{\varepsilon}.
$$

The neutral part has no field, so $F(d)=0$. If the layer reaches the midpoint, $d=w/2$, mirror symmetry about the midpoint gives the same condition.

**Predict.** Does the field point toward the boundary or away from it?

*Answer.* Integration from $d$ back to $x$ gives

$$
F(x)=-\frac{qN}{\varepsilon}(d-x).
$$

The minus sign means that the field points toward the negative boundary. On the left-hand side the field is the mirror image. The jump across the boundary is therefore

$$
\varepsilon\,[F(0^+)-F(0^-)]=-2qNd=-qn,
$$

which is the charge per area in the traps, as Gauss's law demands.

### Step 3: find the barrier

The potential $\phi$ obeys $F=-d\phi/dx$. Its rise from the boundary to the edge of the layer is

$$
\phi(d)-\phi(0)=\int_0^d\frac{qN}{\varepsilon}(d-x)\,dx=\frac{qNd^2}{2\varepsilon}.
$$

The potential stays constant from $d$ to the midpoint. An electron's potential energy is $-q\phi$, so its energy is higher at the boundary by

$$
E_B=\frac{q^2Nd^2}{2\varepsilon}.
$$

**Predict.** Replace $d$ by $n/(2N)$. Will $N$ end up in the numerator or in the denominator?

*Answer.* The square of $d$ brings in $1/N^2$, which outweighs the factor $N$:

$$
E_B(n)=\frac{q^2n^2}{8\varepsilon N}. \qquad\text{(A)}
$$

### Step 4: fill the traps

Two limits apply to $n$. The traps can hold $Q$ electrons per area, and one grain width of donors can supply $Nw$. Route 1 takes as a premise that the traps fill until the first limit is reached:

$$
n=\min(Q,\,Nw).
$$

If $Q\le Nw$, then $n=Q$, and (A) gives $q^2Q^2/(8\varepsilon N)$. If $Q\ge Nw$, then $n=Nw$, and (A) gives

$$
E_B=\frac{q^2(Nw)^2}{8\varepsilon N}=\frac{q^2Nw^2}{8\varepsilon}.
$$

This completes the first derivation.

## Route 2: count energy and let the traps fill themselves

This route solves no differential equation for the potential. It computes the energy stored by separating the charges, and it reads the barrier from the cost of moving one more electron.

### Step 1: the energy of charged sheets

A wide sheet with charge $\sigma_1$ per area has a field of magnitude $|\sigma_1|/(2\varepsilon)$ on each side. A parallel sheet with charge $\sigma_2$ feels a force per area of $\sigma_1\sigma_2/(2\varepsilon)$, counted positive for repulsion. This force does not depend on distance.

Start with all the sheets of a neutral set on one plane. Their total field is zero, and this state is given zero energy. Moving two sheets apart to a separation $s$ then contributes

$$
-\frac{\sigma_1\sigma_2}{2\varepsilon}\,s
$$

per area. Summing over all pairs of a continuous charge density $\rho(x)$ gives

$$
U=-\frac{1}{4\varepsilon}\iint\rho(x)\rho(x')\,|x-x'|\,dx\,dx'.
$$

The extra factor $1/2$ is there because the double integral counts each pair twice.

**Predict.** The film has many boundaries. Must their mutual energies be added?

*Answer.* No. Assign to each boundary the cell that reaches half a grain to either side. Each cell is neutral. For two different cells, with $x'$ in the right-hand one, $|x-x'|=x'-x$. The mutual energy is proportional to

$$
\iint\rho(x)\rho(x')(x'-x)\,dx\,dx'.
$$

Each of its two terms contains the total charge of one cell as a factor, so the mutual energy is zero.

### Step 2: the energy of one cell

The cell contains a sheet of charge $-qn$ at $x=0$ and a slab of density $+qN$ on $-d<x<d$, with $n=2Nd$. The double integral has two parts.

The sheet and the slab contribute

$$
2(-qn)(qN)\int_{-d}^{d}|x|\,dx=-2q^2nNd^2=-4q^2N^2d^3.
$$

The slab with itself contributes

$$
q^2N^2\int_{-d}^{d}\!\int_{-d}^{d}|x-x'|\,dx\,dx'=\frac{8}{3}q^2N^2d^3.
$$

**Predict.** What sign will $U$ have?

*Answer.* The sum is $-\tfrac{4}{3}q^2N^2d^3$, and the prefactor $-1/(4\varepsilon)$ makes the energy positive. Separating opposite charges costs work:

$$
U=\frac{q^2N^2d^3}{3\varepsilon}=\frac{q^2n^3}{24\varepsilon N}.
$$

### Step 3: move a few more electrons

Take $dn$ further electrons per area from the edges of the depleted slab, half from each edge, and put them into boundary traps.

**Predict.** What does this transfer cost in electrostatic energy?

*Answer.* The slab and the sheet together are neutral, so their fields cancel outside the slab. The potential at each edge therefore equals that at the midpoint of the grain. Each electron climbs from there to the boundary, a height $E_B$ by definition. To first order in $dn$, the cost is $E_B\,dn$, and so

$$
E_B(n)=\frac{dU}{dn}=\frac{q^2n^2}{8\varepsilon N}.
$$

This agrees with (A), although no potential profile was calculated.

### Step 4: find the filling from the lowest energy

Let $\Delta$ be the energy released when an electron from the neutral interior drops into an empty trap while the bands are flat. Take $\Delta$ as the same for every trap and every electron, and leave out entropy. The energy per boundary area is then

$$
G(n)=\frac{q^2n^3}{24\varepsilon N}-n\Delta,\qquad \frac{dG}{dn}=E_B(n)-\Delta.
$$

**Predict.** When do the traps stop taking electrons?

*Answer.* Filling lowers $G$ as long as $E_B(n)<\Delta$. If this inequality still holds at $n=\min(Q,Nw)$, the minimum lies at that limit. The filling rule that Route 1 took as a premise now follows from the energy, and the two cases of the claim follow with it.

This also gives "deep" a precise meaning at a given doping:

$$
\Delta>E_B\big(\min(Q,Nw)\big).
$$

This completes the second derivation.

## Locate the peak

Hold $Q$ and $w$ fixed and vary $N$. The slopes of the two branches are

$$
\frac{dE_B}{dN}=+\frac{q^2w^2}{8\varepsilon}\quad(N<Q/w),\qquad
\frac{dE_B}{dN}=-\frac{q^2Q^2}{8\varepsilon N^2}\quad(N>Q/w).
$$

The branches meet at $N_p=Q/w$, where the barrier is

$$
E_{\max}=\frac{q^2Qw}{8\varepsilon}.
$$

The barrier rises up to $N_p$ and falls beyond it, so this is the maximum. Traps with $\Delta>E_{\max}$ are deep at every doping.

**Predict.** Is the peak rounded or pointed?

*Answer.* Put $N=Q/w$ into the second slope. It becomes $-q^2w^2/(8\varepsilon)$, equal and opposite to the first. The peak is a corner. In the scaled doping $r=N/N_p$, both branches fit into one line:

$$
\frac{E_B}{E_{\max}}=\min\!\left(r,\frac1r\right).
$$

Halving the doping from the peak and doubling it give the same barrier, $E_{\max}/2$.

## Put in numbers

The grains are 50 nm wide. The charges are at rest, so the static permittivity applies. Its relative value for SrTiO₃ at room temperature is 310 (compiled value, Hong 2013). The trap density is assumed to be $Q=$ 10¹⁴ cm⁻², and the energy release is assumed to be $\Delta=$ 1 eV. The barriers below belong to this model film.

**Predict.** Estimate the peak doping before reading on.

*Answer.* $N_p=Q/w=$ 2.00 × 10¹⁹ cm⁻³, and the peak barrier is $E_{\max}=$ 365 meV. This is smaller than $\Delta$, so the traps are deep at every doping. Five chosen dopings give:

| $N$ (cm⁻³) | Traps filled (%) | $d$ (nm) | $E_B$ (meV) |
|---|---|---|---|
| 5 × 10¹⁸ | 25 | 25 | 91.2 |
| 10¹⁹ | 50 | 25 | 182 |
| 2 × 10¹⁹ | 100 | 25 | 365 |
| 4 × 10¹⁹ | 100 | 12.5 | 182 |
| 8 × 10¹⁹ | 100 | 6.25 | 91.2 |

In the first two rows the layers span the whole grain and some traps stay empty. In the third row the last trap fills just as the layers meet. In the last two rows a neutral region separates the layers.

The barrier thins out the conduction electrons at the boundary. If these electrons obey Boltzmann statistics in equilibrium at temperature $T$, their density at the boundary is $\exp(-E_B/k_BT)$ times that at the midpoint. At 300 K and the peak doping, this factor is 7.43 × 10⁻⁷.

**Predict.** What happens to the factor if the doping is doubled from the peak?

*Answer.* The barrier halves, so the factor becomes its own square root, 8.62 × 10⁻⁴.

## Test your understanding: shallower traps

Suppose that $\Delta<E_{\max}$. What does the curve of $E_B$ against $N$ look like?

*Answer.* Near the peak, filling now stops before either limit on $n$ is reached. It stops where $dG/dn=0$, which means $E_B=\Delta$. This point is a minimum because $d^2G/dn^2=q^2n/(4\varepsilon N)>0$. The corner is cut off by a plateau:

$$
E_B=\min\!\left(\Delta,\ \frac{q^2Q^2}{8\varepsilon N},\ \frac{q^2Nw^2}{8\varepsilon}\right).
$$

The plateau extends over

$$
\frac{8\varepsilon\Delta}{q^2w^2}\le N\le\frac{q^2Q^2}{8\varepsilon\Delta}.
$$

With an assumed $\Delta$ of 0.2 eV and the other inputs unchanged, it runs from 1.10 × 10¹⁹ to 3.65 × 10¹⁹ cm⁻³. A peak at $N=Q/w$ thus requires deep traps.

## What each route assumes

**Both routes** assume:

- equal grains with planar, parallel boundaries and no applied voltage;
- uniform, fully ionised donors and no fixed charge besides donors and filled traps;
- a static permittivity that is uniform and independent of field;
- an abrupt edge between the depleted layer and the neutral interior.

**Route 1** uses Gauss's law at each point, together with zero field at the edge of the layer. Its result (A) holds for any given filling $n$, even if the traps cannot exchange electrons with the grain. To reach the two cases of the claim, it adds the premise $n=\min(Q,Nw)$.

**Route 2** uses the force between charged sheets, the neutrality of each cell, and the equality of work and energy change. To find the filling, it assumes that electrons can move between grain and traps until the energy is lowest, that $\Delta$ is constant, and that entropy can be left out. In return, it derives the filling rule and the depth that the traps need.